**Low-temperature gap shifts: Varshni against a single oscillator**

The program compares the Varshni shift $\alpha T^2/(T+\beta)$, which starts as $(\alpha/\beta)T^2$, with the oscillator shift $\alpha\Theta/(e^{\Theta/T}-1)$, which starts as $\alpha\Theta e^{-\Theta/T}$. Here $\alpha$ is the high-temperature slope, and $\beta$ and $\Theta$ are temperatures. It asserts symbolically Varshni's low-temperature series, both high-temperature series, and the identity that turns the oscillator law into Varshni's when $e^x-1$ is cut after $x^2/2$, with $x=\Theta/T$ and $\beta=\Theta/2$. It also asserts numerically the oscillator's low-temperature form, the oscillator occupation from matrices, the shift from a linear spectral weight, and lattice powers near 2 for mean-square displacement and 4 for mean-square strain. For a synthetic gap with $E(0)=3500$ meV, fits from 80 to 600 K give 3504.0 meV (Varshni) and 3494.2 meV (oscillator). Starting the data at 10 K reduces their difference from 9.8 to 5.2 meV; the program asserts that the difference decreases. The printed lattice-expansion and piezoelectric terms are rough size estimates, not predictions for a particular GaN sample.

## Numerical check

```python
"""
Result under test: low-temperature band-gap shifts Delta(T) = E(0) - E(T).
  Varshni:           alpha*T^2/(T+beta)         -> (alpha/beta)*T^2
  single oscillator: alpha*Theta/(e^(Theta/T)-1) -> alpha*Theta*e^(-Theta/T)
With beta = Theta/2 both have the same high-temperature line, and Varshni is
the oscillator law with e^x - 1 cut after x^2/2, where x = Theta/T.
alpha: high-temperature slope (meV/K); beta, Theta: temperatures (K).
Energies are in meV. Spectral weight f(e): Delta = integral f(e) n(e,T) de.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import curve_fit, minimize_scalar

KB = const.k / const.e * 1e3  # meV/K


def varshni_shift(T, alpha, beta):
    return alpha * T**2 / (T + beta)


def oscillator_shift(T, alpha, theta):
    return alpha * theta / np.expm1(theta / T)


def log_slope(function, T):
    step = 1e-4
    upper, lower = function(T * np.exp(step)), function(T * np.exp(-step))
    return np.log(upper / lower) / (2 * step)


# --- Symbolic expansions from the definitions ---
t, a, b, th, x, y = sp.symbols("t a b theta x y", positive=True)
low = sp.series(a * t**2 / (t + b), t, 0, 4).removeO()
assert sp.simplify(low - (a * t**2 / b - a * t**3 / b**2)) == 0
high_v = sp.series(a / (1 + b * y), y, 0, 3).removeO() / y
assert sp.simplify(high_v - (a / y - a * b + a * b**2 * y)) == 0
high_b = sp.series(x / (sp.exp(x) - 1), x, 0, 3).removeO()
assert sp.simplify(high_b - (1 - x / 2 + x**2 / 12)) == 0
cut_exponential = sp.series(sp.exp(x) - 1, x, 0, 3).removeO()
cut_law = a * th / cut_exponential.subs(x, th / t)
assert sp.simplify(cut_law - a * t**2 / (t + th / 2)) == 0

# --- Oscillator displacement from matrices and Boltzmann weights ---
levels = 80
lowering = np.diag(np.sqrt(np.arange(1, levels)), 1)
position = lowering + lowering.T
square = np.diag(position @ position)
for ratio in (0.8, 1.5, 4.0):
    weights = np.exp(-ratio * np.arange(levels))
    thermal = np.sum(weights * square) / np.sum(weights)
    assert abs((thermal - 1) / 2 - 1 / np.expm1(ratio)) < 1e-10

# --- Matched pair: leading laws, slopes, ordering ---
ALPHA, THETA = 0.6, 500.0
BETA = THETA / 2


def pair_v(T):
    return varshni_shift(T, ALPHA, BETA)


def pair_b(T):
    return oscillator_shift(T, ALPHA, THETA)


assert abs(pair_v(0.1) / (ALPHA * 0.1**2 / BETA) - 1) < 1e-3
assert abs(pair_b(20.) / (ALPHA * THETA * np.exp(-THETA / 20)) - 1) < 1e-9
for T in (20.0, 80.0, 300.0):
    slope_v = (T + 2 * BETA) / (T + BETA)
    slope_b = (THETA / T) / (1 - np.exp(-THETA / T))
    assert abs(log_slope(pair_v, T) - slope_v) < 1e-6
    assert abs(log_slope(pair_b, T) / slope_b - 1) < 1e-4
temperatures = np.geomspace(5, 20000, 500)
assert np.all(pair_v(temperatures) > pair_b(temperatures))
ratio_20 = pair_b(20.0) / pair_v(20.0)
limit_20 = 0.5 * (THETA / 20)**2 * np.exp(-THETA / 20)
# The remaining relative difference is the Varshni correction T/beta.
assert abs(ratio_20 / limit_20 - 1) < 1.1 * 20 / BETA
largest = minimize_scalar(lambda T: pair_b(T) - pair_v(T),
                          bounds=(20, 2000), method="bounded")
assert 20.1 < largest.x < 1999

# --- Spectral weights and their low-temperature powers ---


def weighted_shift(weight, start, stop, T):
    return quad(lambda e: weight(e) / np.expm1(e / (KB * T)),
                start, stop, epsabs=1e-16, epsrel=1e-10, limit=200)[0]


linear = 6 * ALPHA / (np.pi**2 * BETA * KB**2)
from_linear = weighted_shift(lambda e: linear * e, 0, 30, 15.0)
assert abs(from_linear / (ALPHA * 15**2 / BETA) - 1) < 1e-6
box_20 = weighted_shift(lambda e: 1.0, 20, 90, 20.0)
box_40 = weighted_shift(lambda e: 1.0, 20, 90, 40.0)
bound = box_40 * np.exp(-20 / KB * (1 / 20 - 1 / 40))
assert 0 < box_20 <= bound

# --- Scalar cubic lattice, unit springs and masses, hbar = kB = 1 ---
points = 200
wave = (np.arange(points) + 0.5) * np.pi / points
spring = 2 - 2 * np.cos(wave)
freq = np.sqrt(spring[:, None, None] + spring[None, :, None]
               + spring[None, None, :])
lattice_T = (0.09, 0.11)
displacement, strain = [], []
for T in lattice_T:
    per_mode = 1 / (freq * np.expm1(freq / T))
    displacement.append(per_mode.mean())
    strain.append((spring[:, None, None] * per_mode).mean())
log_T = np.log(lattice_T[1] / lattice_T[0])
power_u = np.log(displacement[1] / displacement[0]) / log_T
power_s = np.log(strain[1] / strain[0]) / log_T
# Margin covers lattice dispersion and the finite wave-vector grid.
assert abs(power_u - 2) < 0.1
assert abs(power_s - 4) < 0.1
del freq, per_mode

# --- Synthetic gap in the rough regime of GaN ---
E0, S_AC, S_OP, E_AC, E_OP = 3500.0, 0.25, 0.30, 30.0, 80.0
CUBIC = 3 * S_AC / (KB * E_AC**3)


def acoustic_shift(T):
    return weighted_shift(lambda e: CUBIC * e**3, 0, E_AC, T)


def model_gap(T):
    optical = S_OP * E_OP / KB / np.expm1(E_OP / (KB * T))
    return E0 - acoustic_shift(T) - optical


quartic_10 = CUBIC * (KB * 10)**4 * np.pi**4 / 15
assert abs(acoustic_shift(10.0) / quartic_10 - 1) < 1e-6


def varshni_gap(T, e0, alpha, beta):
    return e0 - varshni_shift(T, alpha, beta)


def oscillator_gap(T, e0, alpha, theta):
    return e0 - oscillator_shift(T, alpha, theta)


def fit_both(T):
    data = np.array([model_gap(value) for value in T])
    results = []
    for law, guess in ((varshni_gap, (3500, 0.7, 700)),
                       (oscillator_gap, (3500, 0.55, 500))):
        best, _ = curve_fit(law, T, data, p0=guess,
                            bounds=([3000, 0.01, 10], [4000, 10, 10000]),
                            x_scale=(1.0, 0.1, 100.0))
        error = law(T, *best) - data
        results.append((best, np.sqrt(np.mean(error**2)),
                        np.max(np.abs(error))))
    return results


warm_v, warm_b = fit_both(np.arange(80.0, 601.0, 10.0))
cold_v, cold_b = fit_both(np.arange(10.0, 601.0, 10.0))
warm_difference = warm_v[0][0] - warm_b[0][0]
cold_difference = cold_v[0][0] - cold_b[0][0]
assert max(warm_v[2], warm_b[2]) < 6
assert warm_v[0][0] > E0 > warm_b[0][0]
assert abs(cold_difference) < abs(warm_difference)

# --- Sizes of neglected effects, rough GaN-like inputs ---
GAP_DEFORMATION, VOLUME_EXPANSION = -8000.0, 1.4e-5  # meV, 1/K
expansion_slope = GAP_DEFORMATION * VOLUME_EXPANSION
K2, EPS, SOUND, M_E, M_H = 0.03, 9.0, 5000.0, 0.2, 1.5


def principal_integral(x0):
    def regular(z):
        return z / np.expm1(z) if z > 0 else 1.0
    near = quad(lambda z: regular(z) / (z + x0), 0, 2 * x0,
                weight="cauchy", wvar=x0, limit=200)[0]
    far = quad(lambda z: regular(z) / (z**2 - x0**2),
               2 * x0, 2 * x0 + 60, limit=200)[0]
    return near + far


assert abs(principal_integral(50.0) * 50**2 / (-np.pi**2 / 6) - 1) < 0.01


def piezo_edge_shift(mass, T):
    m = mass * const.m_e
    coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * EPS)
    scale = K2 * coulomb * 4 * m * SOUND / (np.pi * const.hbar)
    x0 = 2 * m * SOUND**2 / (const.k * T)
    return -scale * principal_integral(x0) / const.e * 1e3


piezo_20 = piezo_edge_shift(M_E, 20.0) + piezo_edge_shift(M_H, 20.0)
gap_difference_20 = (varshni_gap(20.0, *warm_v[0])
                     - oscillator_gap(20.0, *warm_b[0]))
density_factor = np.exp(gap_difference_20 / (2 * KB * 20))

# --- Output ---
print(f"Matched pair: alpha={ALPHA} meV/K, Theta={THETA:.0f} K, "
      f"beta={BETA:.0f} K")
print("T(K) | Varshni, its T^2 term | oscillator, its exp term (meV)")
for T in (10.0, 20.0, 40.0, 80.0, 300.0):
    print(f"{T:.0f} | {pair_v(T):.4g}, {ALPHA*T**2/BETA:.4g} | "
          f"{pair_b(T):.4g}, {ALPHA*THETA*np.exp(-THETA/T):.4g}")
for T in (20.0, 80.0):
    print(f"Log slopes at {T:.0f} K: Varshni {log_slope(pair_v, T):.3f}, "
          f"oscillator {log_slope(pair_b, T):.3f}")
print(f"Oscillator/Varshni shift at 20 K: {ratio_20:.3e}")
print(f"Its leading form (x^2/2)exp(-x): {limit_20:.3e}")
print(f"Largest matched difference: {-largest.fun:.2f} meV "
      f"at {largest.x:.0f} K")
print(f"Lattice power of T, displacement: {power_u:.3f}")
print(f"Lattice power of T, strain: {power_s:.3f}")
print(f"Synthetic gap: E(0)={E0:.0f} meV, acoustic edge {E_AC:.0f} meV, "
      f"optical {E_OP:.0f} meV")
print(f"Slopes: acoustic {S_AC:.2f}, optical {S_OP:.2f} meV/K")
for label, fits in (("80-600 K", (warm_v, warm_b)),
                    ("10-600 K", (cold_v, cold_b))):
    for name, scale_name, fit in zip(("Varshni", "Oscillator"),
                                     ("beta", "Theta"), fits):
        p, rms, worst = fit
        print(f"{name} fit {label}: E(0)={p[0]:.2f} meV, "
              f"alpha={p[1]:.4f} meV/K, {scale_name}={p[2]:.1f} K")
        print(f"  rms error {rms:.2f} meV, largest {worst:.2f} meV")
print(f"E(0) difference, fits from 80 K: {warm_difference:.2f} meV "
      f"= {warm_difference/1000:.5f} eV")
print(f"E(0) difference, fits from 10 K: {cold_difference:.2f} meV")
print("Gaps (meV), fits from 80 K: T(K) | synthetic | Varshni | oscillator")
for T in (10.0, 20.0, 40.0, 80.0, 300.0, 600.0):
    print(f"{T:.0f} | {model_gap(T):.3f} | "
          f"{varshni_gap(T, *warm_v[0]):.3f} | "
          f"{oscillator_gap(T, *warm_b[0]):.3f}")
print(f"Synthetic shift at 20 K: {E0-model_gap(20.0):.4f} meV")
print(f"Rough gap deformation potential: {GAP_DEFORMATION/1000:.1f} eV")
print(f"Rough volume expansion: {VOLUME_EXPANSION:.1e} 1/K")
print(f"Lattice-expansion gap slope: {expansion_slope:.3f} meV/K")
print(f"Piezo inputs: K^2={K2}, permittivity={EPS}, sound={SOUND:.0f} m/s")
print(f"Piezo masses: electron {M_E}, hole {M_H} free-electron masses")
print(f"Piezo gap change at 20 K, estimate: {piezo_20:+.3f} meV")
print(f"Varshni minus oscillator gap at 20 K: {gap_difference_20:.2f} meV")
print(f"Formal intrinsic-density factor at 20 K: {density_factor:.2f}")
print("success")
```

Running it gives:

```
Matched pair: alpha=0.6 meV/K, Theta=500 K, beta=250 K
T(K) | Varshni, its T^2 term | oscillator, its exp term (meV)
10 | 0.2308, 0.24 | 5.786e-20, 5.786e-20
20 | 0.8889, 0.96 | 4.166e-09, 4.166e-09
40 | 3.31, 3.84 | 0.001118, 0.001118
80 | 11.64, 15.36 | 0.5803, 0.5791
300 | 98.18, 216 | 69.86, 56.66
Log slopes at 20 K: Varshni 1.926, oscillator 25.000
Log slopes at 80 K: Varshni 1.758, oscillator 6.262
Oscillator/Varshni shift at 20 K: 4.687e-09
Its leading form (x^2/2)exp(-x): 4.340e-09
Largest matched difference: 28.34 meV at 291 K
Lattice power of T, displacement: 2.053
Lattice power of T, strain: 4.052
Synthetic gap: E(0)=3500 meV, acoustic edge 30 meV, optical 80 meV
Slopes: acoustic 0.25, optical 0.30 meV/K
Varshni fit 80-600 K: E(0)=3504.02 meV, alpha=0.7288 meV/K, beta=710.4 K
  rms error 0.52 meV, largest 1.23 meV
Oscillator fit 80-600 K: E(0)=3494.17 meV, alpha=0.5039 meV/K, Theta=531.3 K
  rms error 0.96 meV, largest 3.06 meV
Varshni fit 10-600 K: E(0)=3502.43 meV, alpha=0.7820 meV/K, beta=813.7 K
  rms error 0.84 meV, largest 2.33 meV
Oscillator fit 10-600 K: E(0)=3497.19 meV, alpha=0.4895 meV/K, Theta=488.3 K
  rms error 1.50 meV, largest 2.81 meV
E(0) difference, fits from 80 K: 9.84 meV = 0.00984 eV
E(0) difference, fits from 10 K: 5.24 meV
Gaps (meV), fits from 80 K: T(K) | synthetic | Varshni | oscillator
10 | 3499.999 | 3503.915 | 3494.174
20 | 3499.982 | 3503.617 | 3494.174
40 | 3499.712 | 3502.462 | 3494.174
80 | 3496.884 | 3498.115 | 3493.825
300 | 3439.453 | 3439.102 | 3439.280
600 | 3304.822 | 3303.802 | 3306.196
Synthetic shift at 20 K: 0.0185 meV
Rough gap deformation potential: -8.0 eV
Rough volume expansion: 1.4e-05 1/K
Lattice-expansion gap slope: -0.112 meV/K
Piezo inputs: K^2=0.03, permittivity=9.0, sound=5000 m/s
Piezo masses: electron 0.2, hole 1.5 free-electron masses
Piezo gap change at 20 K, estimate: +0.650 meV
Varshni minus oscillator gap at 20 K: 9.44 meV
Formal intrinsic-density factor at 20 K: 15.48
success
```
